# Inferring the ladder of hydrogen release from SiON breakdown data

A pFET with a SiON gate dielectric is stressed in inversion at a gate voltage of magnitude $V$. The gate is negative, and electrons tunnel from it into the n-well, with current density $J$. How many electrons does it take to free one hydrogen atom, how many quanta does each deposit, and how steeply does the deposition probability rise with voltage?

## Data

The values are made for this exercise and rounded as readings are. Set 1 compares four films of slightly different thickness at $V$ = 1.80 V.

| Film | $J$ (A/cm²) | $t_{BD}$ (s) |
|---|---|---|
| A | 0.21 | 12500 |
| B | 0.30 | 1900 |
| C | 0.42 | 390 |
| D | 0.61 | 57 |

Set 2 uses separate devices of film B and new current readings.

| $V$ (V) | $J$ (A/cm²) | $t_{BD}$ (s) |
|---|---|---|
| 1.60 | 0.172 | 240000 |
| 1.70 | 0.226 | 22000 |
| 1.80 | 0.302 | 1950 |
| 1.90 | 0.387 | 225 |

All errors are independent. Their standard deviations are $\sigma_t$ = 0.10 in $\ln t_{BD}$ and $\sigma_J$ = 0.02 in $\ln J$. Voltages are taken as free of error.

## Model

A bond releases its hydrogen after gaining $N$ vibrational quanta; the model assumes $N$ = 10. An electron crossing the bond's cross section $a$ deposits $s$ quanta with probability $f_s(V)$, so upward jumps occur at the rate

$$u=\frac{aJ}{q}f_s(V).$$

Quanta are lost one at a time. Let $w_k$ be the loss rate from level $ks$, independent of $J$ and $V$. Thermal excitation is left out, $m=N/s$ is a whole number, and $u\ll w_k$.

The first jump occurs at rate $u$. Each later jump must precede the next loss, which has probability $u/(u+w_k)\to u/w_k$. A lost quantum would cost at least one further jump, and so a higher power of $u$. To leading order the release rate is

$$R=u\prod_{k=1}^{m-1}\frac{u}{w_k}\propto (Jf_s)^{m}.$$

Let each release create one defect, let few bonds be used up, and let breakdown occur at a critical defect density. If this density, the bond density and the $w_k$ are the same in all films, and $J$ stays constant during stress, then $t_{BD}\propto 1/R$:

$$t_{BD}=C\,(Jf_s)^{-m}.$$

Within the voltage window take $J\propto V^{p}$ and $f_s\propto V^{g}$. Then

$$n\equiv-\frac{d\ln t_{BD}}{d\ln V}=m(p+g),\qquad Q_{BD}=Jt_{BD}\propto J^{1-m}\ \text{ at fixed } V.$$

## Step 1: electrons per release

At fixed $V$, $f_s$ is constant and $\ln t_{BD}$ has slope $-m$ against $x=\ln J$. Least squares gives

$$m=-\frac{\sum_i(x_i-\bar x)\ln t_i}{S_x},\qquad S_x=\sum_i(x_i-\bar x)^2.$$

An error $\delta x_i$ displaces a point from the line by $m\,\delta x_i$, which adds to the error $\delta y_i$ of $\ln t_i$. To first order about data on the line,

$$\delta m=-\frac{\sum_i(x_i-\bar x)(\delta y_i+m\,\delta x_i)}{S_x},\qquad \sigma_m^2=\frac{\sigma_t^2+m^2\sigma_J^2}{S_x}.$$

A current error thus counts $m$ times. A calibration factor common to all currents drops out, because $\sum_i(x_i-\bar x)=0$.

The data give $m$ = 5.02 ± 0.18. The whole number 5 lies within one standard error, while 4 and 6 are more than five standard errors away. Hence $m=5$, and with the assumed $N$ each electron deposits $s=N/m=2$ quanta.

## Step 2: voltage dependence of deposition

Fits of set 2 against $v=\ln V$, with $S_v=\sum_i(v_i-\bar v)^2$, give

- $n$ = 40.7 ± 0.78, where $\sigma_n=\sigma_t/\sqrt{S_v}$;
- $p$ = 4.75 ± 0.16, where $\sigma_p=\sigma_J/\sqrt{S_v}$.

The remaining parameter is $g=n/m-p$. Differentiating, and using the independence of the three slopes,

$$\sigma_g^2=\left(\frac{\sigma_n}{m}\right)^2+\left(\frac{n\,\sigma_m}{m^2}\right)^2+\sigma_p^2.$$

With the fitted, non-integer $m$ this yields $g$ = 3.36 ± 0.36. The three contributions to the error are 0.16, 0.29 and 0.16, in the order of the formula; the one from $m$ is the largest.

Setting $m=5$ removes that contribution:

$$g=\frac{n}{5}-p,\qquad \sigma_g^2=\frac{\sigma_n^2}{25}+\sigma_p^2.$$

The result is $g$ = 3.40 ± 0.22. This smaller error is conditional on the choice of the whole number.

## Result

| Parameter | Inferred value |
|---|---|
| Electrons per release, $m$ | 5 |
| Quanta per electron, $s$ | 2 |
| $d\ln f_s/d\ln V$, $g$ | 3.40 ± 0.22 |

The voltage exponent $n$ is therefore the sum $p+g$ multiplied by five, the number of electrons that must act in succession.

The charge to breakdown follows $Q_{BD}\propto J^{-4}$ at fixed voltage. In set 1 it falls from 2600 C/cm² in film A to 35 C/cm² in film D. Within the model, $Q_{BD}$ is independent of $J$ at fixed $V$ if and only if $m=1$, that is $s=N$: one electron then supplies all the quanta.